# Crystal field, hyperfine coupling and a spin-half defect in SiC: verification in Python

```python
# Result under test: a time-even field (crystal field, strain, spin-orbit)
# cannot split the S=1/2 doublet of an odd-electron centre at zero magnetic
# field; hyperfine coupling S.A.I can split the electron-nuclear multiplet.
# For I=1/2 and principal values Ax, Ay, Az the levels are
#   [Az +- (Ax-Ay)]/4 and [-Az +- (Ax+Ay)]/4.
# S, I: electron and nuclear spin (dimensionless); A, D: couplings in MHz.
# The three-orbital electron model is in meV and is only an illustration.
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.spatial.transform import Rotation


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    sx = (raising + raising.T) / 2
    sy = (raising - raising.T) / 2j
    return [sx.astype(complex), sy, np.diag(m).astype(complex)]


def embed(op, site, dims):
    out = np.eye(1)
    for k, d in enumerate(dims):
        out = np.kron(out, op if k == site else np.eye(d))
    return out


def hyperfine(tensors, nuclear_spins):
    """Sum of S.A.I over the nuclei for one electron spin 1/2."""
    spins = [0.5] + list(nuclear_spins)
    dims = [int(round(2 * s + 1)) for s in spins]
    h = np.zeros((int(np.prod(dims)),) * 2, complex)
    for n, a in enumerate(tensors, start=1):
        for i in range(3):
            s_op = embed(spin_matrices(0.5)[i], 0, dims)
            for j in range(3):
                h += a[i, j] * s_op @ embed(spin_matrices(spins[n])[j], n, dims)
    return h


def pair_gap(levels):
    return np.max(levels[1::2] - levels[0::2])


def reversal(spins):
    """Unitary part of time reversal for a set of spins."""
    u = np.eye(1)
    for s in spins:
        u = np.kron(u, expm(-1j * np.pi * spin_matrices(s)[1]))
    return u


rng = np.random.default_rng(7)

# --- Axial term for different electron spins
D = 1000.0
axial_span = {}
for s in (0.5, 1.0, 1.5):
    sz = spin_matrices(s)[2]
    h = D * (sz @ sz - s * (s + 1) / 3 * np.eye(len(sz)))
    axial_span[s] = np.ptp(np.linalg.eigvalsh(h))
assert abs(axial_span[0.5]) < 1e-9
assert abs(axial_span[1.0] - D) < 1e-9
assert abs(axial_span[1.5] - 2 * D) < 1e-9

# --- The time-even part of any Hermitian operator on the doublet is a constant
u_half = reversal([0.5])
for _ in range(20):
    m = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    m = m + m.conj().T
    even = (m + u_half @ m.conj() @ u_half.conj().T) / 2
    assert np.allclose(even, np.trace(m) / 2 * np.eye(2))

# --- Interacting electrons in three p-like orbitals (six spin-orbitals)
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
annihilate = []
for k in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, sign if q < k else lower if q == k else np.eye(2))
    annihilate.append(op)


def second_quantize(one_body):
    out = np.zeros((64, 64), complex)
    for p in range(6):
        for q in range(6):
            out += one_body[p, q] * annihilate[p].T @ annihilate[q]
    return out


orbital_l = [np.zeros((3, 3), complex) for _ in range(3)]
for k, i, j in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital_l[k][i, j], orbital_l[k][j, i] = -1j, 1j
half = spin_matrices(0.5)
electron_count = np.rint(
    np.real(np.diag(second_quantize(np.eye(6))))).astype(int)
total_spin = [second_quantize(np.kron(np.eye(3), s)) for s in half]
occupation = [a.T @ a for a in annihilate]
repulsion, exchange, spin_orbit = 800.0, 50.0, 10.0
interaction = sum(repulsion * occupation[2 * i] @ occupation[2 * i + 1]
                  for i in range(3))
interaction = interaction - exchange * sum(s @ s for s in total_spin)
mu_b_mev = constants.value("Bohr magneton in eV/T") * 1e3


def electron_levels(field, number, b_tesla=0.0):
    one = np.kron(field, np.eye(2)).astype(complex)
    one += spin_orbit * sum(np.kron(l, s) for l, s in zip(orbital_l, half))
    one += mu_b_mev * b_tesla * (np.kron(orbital_l[2], np.eye(2))
                                 + 2 * np.kron(np.eye(3), half[2]))
    pick = np.where(electron_count == number)[0]
    full = second_quantize(one) + interaction
    return np.linalg.eigvalsh(full[np.ix_(pick, pick)])


axial_field = np.diag([500.0, 500.0, 0.0])
low_field = np.array([[500.0, 60.0, 30.0], [60.0, 350.0, 80.0],
                      [30.0, 80.0, 0.0]])
worst_pair = max(pair_gap(electron_levels(f, n))
                 for f in (axial_field, low_field) for n in (1, 3, 5))
assert worst_pair < 1e-8
two_electron_gap = np.min(np.diff(electron_levels(low_field, 2)))
assert two_electron_gap > 1e-4
one_electron = electron_levels(axial_field, 1)
b_control = 0.1
in_field = electron_levels(axial_field, 1, b_control)
control_split = in_field[1] - in_field[0]
assert abs(control_split / (2 * mu_b_mev * b_control) - 1) < 0.01

# --- Time reversal of electron plus nuclei, and the degeneracy it leaves
rot = Rotation.from_euler("zyx", [0.4, 0.9, -0.7]).as_matrix()
ax, ay, az = 120.0, 170.0, 310.0
rhombic = rot @ np.diag([ax, ay, az]) @ rot.T
other = np.diag([35.0, 50.0, 90.0])
cases = {"one I=1/2": ([rhombic], [0.5]), "one I=1": ([rhombic], [1.0]),
         "two I=1/2": ([rhombic, other], [0.5, 0.5])}
square_sign, smallest_gap = {}, {}
for name, (tensors, nuclei) in cases.items():
    h = hyperfine(tensors, nuclei)
    u = reversal([0.5] + nuclei)
    assert np.allclose(u @ h.conj() @ u.conj().T, h)
    square = u @ u.conj()
    square_sign[name] = int(round(square[0, 0].real))
    assert np.allclose(square, square_sign[name] * np.eye(len(h)))
    e = np.linalg.eigvalsh(h)
    smallest_gap[name] = np.min(np.diff(e))
    if square_sign[name] == -1:
        assert pair_gap(e) < 1e-9 and np.ptp(e) > 1.0
    else:
        assert smallest_gap[name] > 1.0
assert square_sign == {"one I=1/2": 1, "one I=1": -1, "two I=1/2": -1}
rhombic_levels = np.linalg.eigvalsh(hyperfine([rhombic], [0.5]))
formula = np.sort([(az + ax - ay) / 4, (az - ax + ay) / 4,
                   (-az + ax + ay) / 4, (-az - ax - ay) / 4])
assert np.allclose(rhombic_levels, formula)
for nuc in (0.5, 1.0, 1.5):
    e = np.linalg.eigvalsh(hyperfine([100.0 * np.eye(3)], [nuc]))
    assert abs(np.ptp(e) - 100.0 * (nuc + 0.5)) < 1e-9

# --- Worked example: one 13C nucleus, axial tensor
a_par, a_perp = 300.0, 180.0
tensor = np.diag([a_perp, a_perp, a_par])
h0 = hyperfine([tensor], [0.5])
levels, states = np.linalg.eigh(h0)
assert np.allclose(levels, np.sort([a_par / 4, a_par / 4,
                   -a_par / 4 + a_perp / 2, -a_par / 4 - a_perp / 2]))
s_ops = [embed(s, 0, [2, 2]) for s in half]
i_ops = [embed(s, 1, [2, 2]) for s in half]
mean_spin = max(abs(states[:, k].conj() @ s @ states[:, k])
                for k in (0, 1) for s in s_ops)
assert mean_spin < 1e-10
with_axial = np.linalg.eigvalsh(h0 + D * s_ops[2] @ s_ops[2])
assert np.allclose(np.diff(with_axial), np.diff(levels))
ising = np.linalg.eigvalsh(hyperfine([np.diag([0, 0, a_par])], [0.5]))
assert pair_gap(ising) < 1e-9 and abs(np.ptp(ising) - a_par / 2) < 1e-9

# --- Magnetic field: stray field and strong-field resonance lines
g_factor, carbon_mhz_per_t = 2.0, 10.7
electron_mhz_per_t = g_factor * constants.value(
    "Bohr magneton in Hz/T") / 1e6


def field_levels(b_tesla, axis):
    return np.linalg.eigvalsh(h0 + b_tesla * (
        electron_mhz_per_t * s_ops[axis] - carbon_mhz_per_t * i_ops[axis]))


stray = 0.05e-3
we, wn = electron_mhz_per_t * stray, carbon_mhz_per_t * stray
along, across = field_levels(stray, 2), field_levels(stray, 0)
pair_split = along[3] - along[2]
shift_along, shift_across = along[1] - levels[1], across[1] - levels[1]
assert abs(pair_split - (we - wn)) < 1e-9
assert abs(shift_along - (np.hypot(a_perp, we + wn) - a_perp) / 2) < 1e-9
predicted = -(we - wn) ** 2 / (2 * (a_par - a_perp))
assert abs(shift_across / predicted - 1) < 0.01
b_strong = 0.33
strong = field_levels(b_strong, 2)
line_separation = (strong[3] - strong[0]) - (strong[2] - strong[1])
assert abs(line_separation - a_par) < 1e-6

# --- A second, weaker nucleus
a_weak = 10.0
eight = np.linalg.eigvalsh(hyperfine([tensor, a_weak * np.eye(3)], [0.5, 0.5]))
assert pair_gap(eight) < 1e-9
weak_split = eight[6] - eight[4]
# first-order value a_weak/2; the tolerance is the second-order scale
assert abs(weak_split - a_weak / 2) < a_weak ** 2 / (levels[2] - levels[1])

# --- Thermal populations and isotope statistics
temperature = 4.0
boltzmann = np.exp(-constants.h * levels * 1e6
                   / (constants.k * temperature))
population = boltzmann / boltzmann.sum()
thermal_mhz = constants.k * temperature / constants.h / 1e6
p_carbon, p_silicon = 0.011, 0.047
sites = np.array([p_carbon] * 4 + [p_silicon] * 3)
none_fraction = odd_fraction = 0.0
for config in itertools.product((0, 1), repeat=7):
    weight = np.prod(np.where(config, sites, 1 - sites))
    none_fraction += weight * (sum(config) == 0)
    odd_fraction += weight * (sum(config) % 2)
assert abs(odd_fraction - (1 - np.prod(1 - 2 * sites)) / 2) < 1e-12
assert abs(none_fraction - np.prod(1 - sites)) < 1e-12

print(f"Axial parameter D in comparison: {D:.0f} MHz")
for s, span in axial_span.items():
    print(f"Axial-field splitting for S={s}: {span:.1f} MHz")
print("Orbital model: e level above a level by "
      f"{axial_field[0, 0]:.0f} meV")
print(f"Orbital model: spin-orbit constant {spin_orbit:.0f} meV")
print(f"Orbital model: repulsion {repulsion:.0f} meV")
print(f"Orbital model: exchange constant {exchange:.0f} meV")
print("One electron, axial field, six levels (meV):",
      np.array2string(one_electron - one_electron[0], precision=3,
                      suppress_small=True))
print(f"Largest splitting in a pair, 1, 3, 5 electrons: {worst_pair:.1e} meV")
print("Smallest gap, 2 electrons, low symmetry: "
      f"{two_electron_gap:.4f} meV")
print(f"Control magnetic field, along axis: {b_control:.1f} T")
print(f"Ground doublet splitting in control field: {control_split:.5f} meV")
for name in cases:
    print(f"Time reversal squared, {name}: {square_sign[name]:+d}")
print(f"Rhombic tensor Ax, Ay, Az: {ax:.0f}, {ay:.0f}, {az:.0f} MHz")
print("Rhombic tensor levels (MHz):", np.round(rhombic_levels, 2))
print(f"Example A_par: {a_par:.0f} MHz")
print(f"Example A_perp: {a_perp:.0f} MHz")
print("Example zero-field levels (MHz):", np.round(levels, 2))
print(f"Gap, upper pair to middle level: {levels[2] - levels[1]:.1f} MHz")
print(f"Gap, middle to lowest level: {levels[1] - levels[0]:.1f} MHz")
print(f"Gap, upper pair to lowest level: {levels[2] - levels[0]:.1f} MHz")
print(f"Largest mean electron spin, single levels: {mean_spin:.1e}")
print(f"Fixed-magnet picture, gap of two doublets: {np.ptp(ising):.1f} MHz")
print(f"g factor: {g_factor:.2f}")
print(f"Electron Zeeman rate: {electron_mhz_per_t / 1e3:.3f} MHz/mT")
print(f"13C Zeeman rate (rounded input): {carbon_mhz_per_t:.1f} MHz/T")
print(f"Stray field: {stray * 1e3:.2f} mT")
print(f"Stray field along axis, upper pair splits: {pair_split:.3f} MHz")
print(f"Stray field along axis, middle level shift: {shift_along:.5f} MHz")
print(f"Stray field across axis, middle level shift: {shift_across:.5f} MHz")
print(f"Strong field, along axis: {b_strong * 1e3:.0f} mT")
print(f"Strong-field line separation: {line_separation:.1f} MHz")
print(f"Second nucleus coupling: {a_weak:.0f} MHz")
print("Levels with second nucleus, each twofold (MHz):",
      np.round(eight[::2], 2))
print(f"Upper group split by second nucleus: {weak_split:.2f} MHz")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy over h: {thermal_mhz:.0f} MHz")
print("Populations, lowest level first:", np.round(population, 5))
print(f"13C abundance (rounded input): {100 * p_carbon:.1f} %")
print(f"29Si abundance (rounded input): {100 * p_silicon:.1f} %")
print(f"Centres with no nuclear spin on 7 sites: {100 * none_fraction:.1f} %")
print(f"Centres with an odd number of them: {100 * odd_fraction:.1f} %")
print("OK")
```

It prints:

```
Axial parameter D in comparison: 1000 MHz
Axial-field splitting for S=0.5: 0.0 MHz
Axial-field splitting for S=1.0: 1000.0 MHz
Axial-field splitting for S=1.5: 2000.0 MHz
Orbital model: e level above a level by 500 meV
Orbital model: spin-orbit constant 10 meV
Orbital model: repulsion 800 meV
Orbital model: exchange constant 50 meV
One electron, axial field, six levels (meV): [  0.      0.    495.202 495.202 505.101 505.101]
Largest splitting in a pair, 1, 3, 5 electrons: 2.7e-12 meV
Smallest gap, 2 electrons, low symmetry: 0.0113 meV
Control magnetic field, along axis: 0.1 T
Ground doublet splitting in control field: 0.01157 meV
Time reversal squared, one I=1/2: +1
Time reversal squared, one I=1: -1
Time reversal squared, two I=1/2: -1
Rhombic tensor Ax, Ay, Az: 120, 170, 310 MHz
Rhombic tensor levels (MHz): [-150.   -5.   65.   90.]
Example A_par: 300 MHz
Example A_perp: 180 MHz
Example zero-field levels (MHz): [-165.   15.   75.   75.]
Gap, upper pair to middle level: 60.0 MHz
Gap, middle to lowest level: 180.0 MHz
Gap, upper pair to lowest level: 240.0 MHz
Largest mean electron spin, single levels: 1.1e-17
Fixed-magnet picture, gap of two doublets: 150.0 MHz
g factor: 2.00
Electron Zeeman rate: 27.992 MHz/mT
13C Zeeman rate (rounded input): 10.7 MHz/T
Stray field: 0.05 mT
Stray field along axis, upper pair splits: 1.399 MHz
Stray field along axis, middle level shift: 0.00272 MHz
Stray field across axis, middle level shift: -0.00815 MHz
Strong field, along axis: 330 mT
Strong-field line separation: 300.0 MHz
Second nucleus coupling: 10 MHz
Levels with second nucleus, each twofold (MHz): [-165.09   14.82   72.76   77.5 ]
Upper group split by second nucleus: 4.74 MHz
Temperature: 4 K
Thermal energy over h: 83346 MHz
Populations, lowest level first: [0.2505  0.24995 0.24977 0.24977]
13C abundance (rounded input): 1.1 %
29Si abundance (rounded input): 4.7 %
Centres with no nuclear spin on 7 sites: 82.8 %
Centres with an odd number of them: 16.0 %
OK
```
